# Back-Bias Coupling of the Front Threshold in a Fully Depleted Silicon Film: verification in Python

```python
"""Back-bias coupling of a fully depleted silicon film between two gates.

Result under test: at fixed front surface potential the front threshold moves by
  dVT/dVB = -Csi*Cbox/(Cox*(Csi+Cbox)) = -tox/(tbox + r*tsi),  r = eps_ox/eps_si.
At fixed electron sheet density, with mean electron depth xc, it moves by
  dVT/dVB = -(tox + r*xc)/(tbox + r*(tsi-xc)).
VT: front-gate threshold, VB: back bias, tox/tsi/tbox: thicknesses of front
oxide, silicon film and buried oxide; Cox/Csi/Cbox: their areal capacitances.
Potentials are zero where the source Fermi level meets the intrinsic level.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import splu

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
nm = 1e-9
k_ox, k_si = 3.9, 11.7
eps_ox, eps_si = k_ox * const.epsilon_0, k_si * const.epsilon_0
r = k_ox / k_si
tox, tsi, tbox = 1.0, 6.0, 25.0            # nm
T_room, T_hot = 300.0, 358.0               # K
ni_room, gap = 1e16, 1.12                  # m^-3, eV (rough silicon values)
film_doping, plane_doping = 1e21, 1e24     # acceptors, m^-3
psi_th, sheet_th = 0.40, 3e14              # V, m^-2
Cox, Csi, Cbox = eps_ox/(tox*nm), eps_si/(tsi*nm), eps_ox/(tbox*nm)
Cseries = Csi * Cbox / (Csi + Cbox)
coupling = Cseries / Cox


def ni_at(T):
    return ni_room * (T/T_room)**1.5 * np.exp(
        -gap*q/(2*kB) * (1/T - 1/T_room))


def plane_potential(T=T_room):
    return -kB*T/q * np.log(plane_doping / ni_at(T))


phi_B = plane_potential()

# ---- whole dielectric stack solved by finite volumes, no mobile charge ----
step = 0.1                                  # nm
plain_front = [(tox, k_ox)]
highk_front = [(2.0, 19.5), (0.6, k_ox)]    # high-k layer on thin SiO2


def film_potential(front, back, doping=film_doping, front_layers=plain_front):
    """Potential at the film nodes for given gate potentials."""
    layers = front_layers + [(tsi, k_si), (tbox, k_ox)]
    counts = [int(round(t/step)) for t, _ in layers]
    eps = np.concatenate([np.full(n, k*const.epsilon_0)
                          for n, (_, k) in zip(counts, layers)])
    start = sum(counts[:-2])
    stop = start + counts[-2]
    rho = np.zeros(eps.size)
    rho[start:stop] = -q * doping
    rhs = (step*nm)**2 * 0.5 * (rho[:-1] + rho[1:])
    rhs[0] += eps[0] * front
    rhs[-1] += eps[-1] * back
    bands = np.zeros((3, eps.size - 1))
    bands[0, 1:] = -eps[1:-1]
    bands[1] = eps[:-1] + eps[1:]
    bands[2, :-1] = -eps[1:-1]
    psi = np.concatenate([[front], solve_banded((1, 1), bands, rhs), [back]])
    return psi[start:stop + 1]


def threshold_numeric(VB, doping=film_doping, front_layers=plain_front):
    return brentq(lambda VF: film_potential(VF, VB + phi_B, doping,
                  front_layers)[0] - psi_th, -3, 4, xtol=1e-13)


def threshold_formula(VB, doping=film_doping):
    acceptor_charge = q * doping * tsi * nm
    displacement = Cseries * (psi_th - VB - phi_B
                              + acceptor_charge*(0.5/Csi + 1/Cbox))
    return psi_th + displacement / Cox


for doping in (0.0, film_doping, 1e23):
    for VB in (0.0, -1.0, -3.0):
        assert abs(threshold_numeric(VB, doping)
                   - threshold_formula(VB, doping)) < 1e-8
slope_stack = threshold_numeric(-1.0) - threshold_numeric(0.0)
slope_highk = (threshold_numeric(-1.0, front_layers=highk_front)
               - threshold_numeric(0.0, front_layers=highk_front))
assert abs(slope_stack - tox/(tbox + r*tsi)) < 1e-8
assert abs(slope_highk - coupling) < 1e-8

# ---- nonlinear film with classical electrons and holes, from the front ----
# Hole confinement is left out; with it the back is not yet accumulated at
# -14 V and the slope there is still about 37 mV/V.
vt = kB * T_room / q


def gates_from_front_field(field):
    """field in V/nm at the front surface; returns front and back bias."""
    def rhs(x, y):
        n = ni_room * np.exp(y[0]/vt)
        p = ni_room * np.exp(-y[0]/vt)
        return [-y[1], q/eps_si * (p - n - film_doping) * nm**2]
    sol = solve_ivp(rhs, (0, tsi), [psi_th, field], method="DOP853",
                    rtol=1e-10, atol=1e-13)
    assert sol.success
    psi_b, field_b = sol.y[:, -1]
    return (psi_th + eps_si*field/nm/Cox,
            psi_b - eps_si*field_b/nm/Cbox - phi_B)


def threshold_mobile(VB):
    field = brentq(lambda f: gates_from_front_field(f)[1] - VB,
                   0.0, 0.06, xtol=1e-13)
    return gates_from_front_field(field)[0]


slope_mobile = threshold_mobile(-1.0) - threshold_mobile(0.0)
assert abs(slope_mobile - coupling) < 1e-3   # weak mobile charge remains
acc_a, acc_b = gates_from_front_field(0.1645), gates_from_front_field(0.1655)
slope_acc = -(acc_b[0] - acc_a[0]) / (acc_b[1] - acc_a[1])
VB_acc = 0.5 * (acc_a[1] + acc_b[1])
assert 0 < slope_acc < 0.5 * coupling

# ---- threshold at fixed electron sheet density ----
depth = np.linspace(0, tsi, int(round(tsi/step)) + 1)


def classical_charge(psi, T):
    n = ni_at(T) * np.exp(psi * q/(kB*T))
    total = trapezoid(n, depth)
    return total * nm, trapezoid(n*depth, depth) / total


def quantum_charge(psi, T):
    """Two valley ladders of a (001) film between hard walls."""
    ml, mt = 0.916, 0.190
    thermal = kB * T
    m_dos = (ml*mt*mt)**(1/3) * m0
    Nc = 12 * (m_dos*thermal/(2*np.pi*hbar**2))**1.5
    total = moment = 0.0
    for mz, md, valleys in ((ml, mt, 2), (mt, np.sqrt(ml*mt), 4)):
        hop = hbar**2 / (2*mz*m0*(step*nm)**2) / q
        E, U = eigh_tridiagonal(2*hop - psi[1:-1],
                                np.full(depth.size - 3, -hop))
        weight = (valleys*md*m0*thermal/(np.pi*hbar**2)
                  * ni_at(T)/Nc * np.exp(-E*q/thermal))
        total += weight.sum()
        moment += np.sum(weight * (depth[1:-1] @ U**2))
    return total, moment / total


def charge_threshold(VB, model, T=T_room):
    back = VB + plane_potential(T)
    VF = brentq(lambda v: np.log(model(film_potential(v, back), T)[0]
                                 / sheet_th), -1, 2, xtol=1e-12)
    return VF, model(film_potential(VF, back), T)[1]


def charge_slope(VB, model, T=T_room):
    d = 0.05
    slope = (charge_threshold(VB - d, model, T)[0]
             - charge_threshold(VB + d, model, T)[0]) / (2*d)
    xc = charge_threshold(VB, model, T)[1]
    predicted = (tox + r*xc) / (tbox + r*(tsi - xc))
    assert abs(slope/predicted - 1) < 2e-3   # finite bias step
    return slope, xc


charge_results = {}
for name, model in (("classical", classical_charge),
                    ("quantum", quantum_charge)):
    for VB in (0.0, -3.0):
        charge_results[name, VB] = charge_slope(VB, model)
    assert (charge_results[name, 0.0][0] > charge_results[name, -3.0][0]
            > coupling)
hot_slope, hot_xc = charge_slope(0.0, quantum_charge, T_hot)

# ---- depletion of the silicon plane below the buried oxide ----


def plane_displacement(VB):
    a = 1 / (2*eps_si*q*plane_doping)
    b = 1/Csi + 1/Cbox
    drop = psi_th - VB - phi_B
    return (-b + np.sqrt(b*b + 4*a*drop)) / (2*a)


W_plane = plane_displacement(-0.5) / (q*plane_doping) / nm
slope_plane = tox / (tbox + r*(tsi + W_plane))
difference = (plane_displacement(-0.51) - plane_displacement(-0.49))/0.02/Cox
assert abs(difference/slope_plane - 1) < 1e-4

# ---- two-dimensional Laplace problem with source and drain ----


def channel_coupling(length, dx):
    """Ratio of back to front gate response at the front surface, mid-channel."""
    dy = 0.25
    e = np.repeat([k_ox, k_si, k_ox],
                  [int(t/dy) for t in (tox, tsi, tbox)])
    y = dy * np.arange(e.size + 1)
    mean_e = 0.5 * (e[:-1] + e[1:])
    nx, ny = int(round(length/dx)) - 1, e.size - 1
    vertical = diags([-e[1:-1], 2*mean_e, -e[1:-1]], [-1, 0, 1]) / dy**2
    lateral = diags([-np.ones(nx-1), 2*np.ones(nx), -np.ones(nx-1)],
                    [-1, 0, 1]) / dx**2
    solver = splu((kron(identity(nx), vertical)
                   + kron(lateral, diags([mean_e], [0]))).tocsc())
    response = []
    for side in (np.clip(1 - y/tox, 0, 1),
                 np.clip((y - tox - tsi)/tbox, 0, 1)):
        rhs = np.zeros((nx, ny))
        rhs[0] += mean_e * side[1:-1] / dx**2
        rhs[-1] += mean_e * side[1:-1] / dx**2
        rhs[:, 0] += e[0] * side[0] / dy**2
        rhs[:, -1] += e[-1] * side[-1] / dy**2
        psi = solver.solve(rhs.ravel()).reshape(nx, ny)
        response.append(psi[nx//2, int(tox/dy) - 1])
    return response[1] / response[0]


long_channel = channel_coupling(160.0, 1.0)
assert abs(long_channel/coupling - 1) < 2e-3  # residual end effects
gate_length = 30.0
short_channel = channel_coupling(gate_length, 0.5)

# ---- sizes of remaining neglected effects ----
oxide_field = (threshold_formula(-3.0) - psi_th) / (tox*nm) / 1e8
degeneracy = sheet_th / (2*0.190*m0*kB*T_room/(np.pi*hbar**2))
attempt_rate = np.pi*hbar / (0.916*m0*tsi*nm) / (2*tsi*nm)


def leakage(layers):
    """Rough WKB leakage in A per metre of width; layers: nm, eV, mass."""
    exponent = sum(2*t*nm*np.sqrt(2*m*m0*barrier*q)/hbar
                   for t, barrier, m in layers)
    return q*sheet_th*attempt_rate*np.exp(-exponent)*gate_length*nm


leak_oxide = leakage([(1.0, 3.1, 0.5)])
leak_highk = leakage([(0.6, 3.1, 0.5), (2.0, 1.5, 0.2)])
back_equal = psi_th - phi_B

print(f"front oxide, film, buried oxide: {tox:.0f}, {tsi:.0f}, {tbox:.0f} nm")
print(f"relative permittivity, oxide and silicon: {k_ox}, {k_si}")
print(f"temperature: {T_room:.0f} K; intrinsic density: {ni_room/1e6:.0e} cm^-3")
print(f"film doping: {film_doping/1e6:.0e} cm^-3")
print(f"back-plane doping: {plane_doping/1e6:.0e} cm^-3")
print(f"back-plane potential phi_B: {phi_B:.3f} V")
print(f"threshold surface potential: {psi_th:.2f} V")
for label, value in (("Cox", Cox), ("Csi", Csi), ("Cbox", Cbox),
                     ("Csi and Cbox in series", Cseries)):
    print(f"{label}: {value*100:.4f} uF/cm2")
print(f"RESULT threshold lowering, formula: {coupling*1e3:.2f} mV/V")
print(f"same, full stack solved numerically: {slope_stack*1e3:.2f} mV/V")
print(f"same, 2.0 nm high-k (19.5) + 0.6 nm SiO2: {slope_highk*1e3:.2f} mV/V")
for VB in (0.0, -1.0, -3.0):
    print(f"front threshold at VB = {VB:.0f} V: {threshold_formula(VB):.4f} V")
print(f"VB for equal surface potentials: {back_equal:.3f} V")
print(f"with mobile charge, VB 0 to -1 V: {slope_mobile*1e3:.2f} mV/V")
print(f"back accumulated only if holes are classical, VB = {VB_acc:.1f} V: {slope_acc*1e3:.2f} mV/V")
print(f"fixed-charge criterion: {sheet_th/1e4:.0e} cm^-2")
for (name, VB), (slope, xc) in charge_results.items():
    print(f"fixed charge, {name}, VB = {VB:.0f} V: "
          f"depth {xc:.2f} nm, {slope*1e3:.1f} mV/V")
print(f"fixed charge, quantum, VB = 0 V, {T_hot:.0f} K: "
      f"depth {hot_xc:.2f} nm, {hot_slope*1e3:.1f} mV/V")
print(f"back-plane depletion width at VB = -0.5 V: {W_plane:.2f} nm")
print(f"slope with back-plane depletion: {slope_plane*1e3:.2f} mV/V")
print(f"2D slope, channel 160 nm: {long_channel*1e3:.2f} mV/V")
print(f"2D slope, channel {gate_length:.0f} nm: {short_channel*1e3:.2f} mV/V")
print(f"front-oxide field at VB = -3 V: {oxide_field:.2f} MV/cm")
print(f"criterion charge / lowest-ladder 2D capacity: {degeneracy:.4f}")
print(f"rough tunnel leakage, 1 nm SiO2: {leak_oxide*1e6:.1e} pA/um")
print(f"rough tunnel leakage, high-k stack: {leak_highk*1e6:.1e} pA/um")
print("every check passed")
```

It prints:

```
front oxide, film, buried oxide: 1, 6, 25 nm
relative permittivity, oxide and silicon: 3.9, 11.7
temperature: 300 K; intrinsic density: 1e+10 cm^-3
film doping: 1e+15 cm^-3
back-plane doping: 1e+18 cm^-3
back-plane potential phi_B: -0.476 V
threshold surface potential: 0.40 V
Cox: 3.4531 uF/cm2
Csi: 1.7266 uF/cm2
Cbox: 0.1381 uF/cm2
Csi and Cbox in series: 0.1279 uF/cm2
RESULT threshold lowering, formula: 37.04 mV/V
same, full stack solved numerically: 37.04 mV/V
same, 2.0 nm high-k (19.5) + 0.6 nm SiO2: 37.04 mV/V
front threshold at VB = 0 V: 0.4325 V
front threshold at VB = -1 V: 0.4695 V
front threshold at VB = -3 V: 0.5436 V
VB for equal surface potentials: 0.876 V
with mobile charge, VB 0 to -1 V: 36.78 mV/V
back accumulated only if holes are classical, VB = -14.1 V: 6.52 mV/V
fixed-charge criterion: 3e+10 cm^-2
fixed charge, classical, VB = 0 V: depth 1.83 nm, 61.0 mV/V
fixed charge, classical, VB = -3 V: depth 0.53 nm, 43.8 mV/V
fixed charge, quantum, VB = 0 V: depth 2.60 nm, 71.5 mV/V
fixed charge, quantum, VB = -3 V: depth 1.66 nm, 58.8 mV/V
fixed charge, quantum, VB = 0 V, 358 K: depth 2.67 nm, 72.4 mV/V
back-plane depletion width at VB = -0.5 V: 10.33 nm
slope with back-plane depletion: 32.85 mV/V
2D slope, channel 160 nm: 37.03 mV/V
2D slope, channel 30 nm: 30.94 mV/V
front-oxide field at VB = -3 V: 1.44 MV/cm
criterion charge / lowest-ladder 2D capacity: 0.0073
rough tunnel leakage, 1 nm SiO2: 2.3e+01 pA/um
rough tunnel leakage, high-k stack: 5.0e-02 pA/um
every check passed
```
